# The Fraction of Small Transistors Without a Pumpable Interface Trap: a program that tests the result

```python
# Result under test: if pumpable interface traps are placed independently and
# uniformly with mean density D, a gate of area A is empty with probability
# exp(-m), m = D*A. For D = 1e10 cm^-2 and A = 0.01 um^2 this is 1/e.
# Symbols: m mean traps per gate; W energy window of charge pumping;
# s capture cross-section; v thermal speed; n_i intrinsic carrier density.
# Method: traps are thrown on a surface with many gates and counted.
import math
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(20)

# Device and pulse inputs
density_cm2 = 1e10
gate_side_um = 0.1
frequency_hz = 1e6
edge_time_s = 100e-9
threshold_minus_flatband_v = 1.0
pulse_amplitude_v = 2.0
# Rough typical silicon values
gap_ev = 1.12
intrinsic_300_cm3 = 1e10
cross_section_cm2 = 1e-15
speed_300_cm_s = 1e7
channel_electrons_cm3 = 1e18

area_um2 = gate_side_um**2
area_cm2 = area_um2 * 1e-8
m = density_cm2 * area_cm2
p_empty = math.exp(-m)

# Surface with separated square gates, one in each cell
cells = 400
pitch_um = 0.5
surface_um = cells * pitch_um
trap_total = round(density_cm2 * 1e-8 * surface_um**2)
gate_total = cells**2


def count_traps(x, y):
    """Number of traps under each gate, from the trap coordinates in um."""
    col = np.floor(x / pitch_um).astype(int)
    row = np.floor(y / pitch_um).astype(int)
    dx = x - col * pitch_um
    dy = y - row * pitch_um
    low, high = 0.2, 0.2 + gate_side_um
    inside = (dx >= low) & (dx < high) & (dy >= low) & (dy < high)
    return np.bincount(row[inside] * cells + col[inside], minlength=gate_total)


def five_sigma(p):
    """Five standard deviations of a fraction counted over all gates."""
    return 5 * math.sqrt(p * (1 - p) / gate_total)


# Random placement: distribution of the number of traps per gate
x = rng.random(trap_total) * surface_um
y = rng.random(trap_total) * surface_um
counts = count_traps(x, y)
poisson = [m**k * math.exp(-m) / math.factorial(k) for k in range(3)]
counted = [float(np.mean(counts == k)) for k in range(3)]
for p, c in zip(poisson, counted):
    assert abs(p - c) < five_sigma(p)
mean_occupied = m / (1 - p_empty)
counted_occupied = counts[counts > 0].mean()
assert abs(mean_occupied - counted_occupied) < 0.02
inferred_density = -math.log(counted[0]) / area_cm2
assert abs(inferred_density / density_cm2 - 1) < 0.02

# Scatter of the number of empty gates between batches of 100
batch = 100
batch_sd = math.sqrt(batch * p_empty * (1 - p_empty))
counted_sd = (counts == 0).reshape(-1, batch).sum(axis=1).std(ddof=1)
assert abs(counted_sd / batch_sd - 1) < 0.09  # five sigma for 1600 batches

# Approach of the finite-number product to the exponential
finite = {}
for n in (10, 100, 10000):
    finite[n] = (1 - m / n)**n
    shortfall = 1 - finite[n] / p_empty
    assert abs(shortfall / (m**2 / (2 * n)) - 1) < 1.0 / n + 1e-6 or (
        abs(shortfall - m**2 / (2 * n)) < m**3 / n**2)

# Regular grid of equal density: no gate should be empty
grid_line = 0.037 + gate_side_um * np.arange(round(surface_um / gate_side_um))
gx, gy = np.meshgrid(grid_line, grid_line)
assert gx.size == trap_total
grid_empty = float(np.mean(count_traps(gx.ravel(), gy.ravel()) == 0))
assert grid_empty == 0

# Uneven density: half the surface at 0.5 D, the other half at 1.5 D
sparse = trap_total // 4
x_uneven = rng.random(trap_total) * surface_um / 2
x_uneven[sparse:] += surface_um / 2
uneven_counted = float(np.mean(count_traps(x_uneven, y) == 0))
uneven = p_empty * math.cosh(m / 2)
assert abs(uneven - uneven_counted) < five_sigma(uneven)

# Energy window, sharp-edge formula against integral of net charge per cycle
emission_time_s = edge_time_s * threshold_minus_flatband_v / pulse_amplitude_v


def energy_window(temp):
    """Return kT, sharp window and integrated window, all in eV."""
    kt = const.k * temp / const.e
    kt300 = const.k * 300 / const.e
    n_i = intrinsic_300_cm3 * (temp / 300)**1.5 * math.exp(
        -gap_ev / 2 * (1 / kt - 1 / kt300))
    v = speed_300_cm_s * math.sqrt(temp / 300)
    a = cross_section_cm2 * v * n_i * emission_time_s
    sharp = -2 * kt * math.log(a)
    energy = np.linspace(-gap_ev / 2, gap_ev / 2, 40001)
    keep_electron = np.exp(-a * np.exp(energy / kt))
    keep_hole = np.exp(-a * np.exp(-energy / kt))
    net_charge = keep_electron + keep_hole - 1
    smooth = float(net_charge.mean()) * gap_ev
    assert net_charge[20000] > 0.99  # midgap trap passes one electron
    assert 0 < sharp - smooth < 2 * kt  # edges are gradual over about kT
    return kt, sharp, smooth


kt_300, window_300, smooth_300 = energy_window(300.0)
kt_hot, window_hot, smooth_hot = energy_window(358.15)

# Select traps by energy when D counts the whole gap
energies = (rng.random(trap_total) - 0.5) * gap_ev
chosen = np.abs(energies) < window_300 / 2
selected_counted = float(np.mean(count_traps(x[chosen], y[chosen]) == 0))
mean_selected = m * window_300 / gap_ev
selected = math.exp(-mean_selected)
assert abs(selected - selected_counted) < five_sigma(selected)

# Other neglected effects
mean_hot = m * window_hot / window_300
hot_empty = math.exp(-mean_hot)
short_empty = math.exp(-0.9 * m)
lattice_m = const.physical_constants['lattice parameter of silicon'][0]
sites = 2 * area_um2 * 1e-12 / lattice_m**2
site_empty = math.exp(sites * math.log1p(-m / sites))
site_change = 1 - site_empty / p_empty
assert 0 < site_change < 1e-4
capture_s = 1 / (cross_section_cm2 * speed_300_cm_s * channel_electrons_cm3)
half_period_s = 0.5 / frequency_hz
assert capture_s < 0.01 * half_period_s
trap_current_a = const.e * frequency_hz
equal_leakage = trap_current_a / area_cm2

print(f"Trap density: {density_cm2:.1e} cm^-2")
print(f"Gate side: {gate_side_um * 1000:.0f} nm")
print(f"Gate area: {area_um2:.3f} um^2 = {area_cm2:.1e} cm^2")
print(f"Mean traps per gate: {m:.3f}")
print(f"Empty fraction, formula: {p_empty:.4f} = {100*p_empty:.1f} percent")
print(f"Gates and traps simulated: {gate_total}, {trap_total}")
for k in range(3):
    print(f"Fraction with {k} traps: formula {poisson[k]:.4f},"
          f" counted {counted[k]:.4f}")
print(f"Fraction with 3 or more, formula: {1 - sum(poisson):.4f}")
for n, value in finite.items():
    print(f"Empty fraction, N = {n} traps thrown: {value:.5f}")
print(f"Mean traps in occupied gates: formula {mean_occupied:.3f},"
      f" counted {counted_occupied:.3f}")
print(f"Density from counted empty gates: {inferred_density:.3e} cm^-2")
print(f"Empty gates expected in {batch}: {batch * p_empty:.1f}")
print(f"Standard deviation: formula {batch_sd:.2f}, counted {counted_sd:.2f}")
print(f"Empty fraction, regular grid: {grid_empty:.4f}")
print(f"Empty fraction, densities 0.5D and 1.5D: formula {uneven:.4f},"
      f" counted {uneven_counted:.4f}")
print(f"Pump frequency: {frequency_hz / 1e6:.1f} MHz")
print(f"Current of one trap: {trap_current_a * 1e12:.3f} pA")
print(f"Silicon gap, rough: {gap_ev:.2f} eV")
print(f"Intrinsic density at 300 K, rough: {intrinsic_300_cm3:.1e} cm^-3")
print(f"Capture cross-section, rough: {cross_section_cm2:.1e} cm^2")
print(f"Thermal speed at 300 K, rough: {speed_300_cm_s:.1e} cm/s")
print(f"Pulse edge time: {edge_time_s * 1e9:.0f} ns")
print(f"Threshold minus flat band: {threshold_minus_flatband_v:.1f} V")
print(f"Pulse amplitude: {pulse_amplitude_v:.1f} V")
print(f"Emission time: {emission_time_s * 1e9:.0f} ns")
print(f"kT at 300 K: {kt_300:.5f} eV")
print(f"Window at 300 K: sharp {window_300:.3f} eV,"
      f" integrated {smooth_300:.3f} eV")
print(f"Mean pumpable traps if D covers whole gap: {mean_selected:.3f}")
print(f"Empty fraction if D covers whole gap: formula {selected:.4f},"
      f" counted {selected_counted:.4f}")
print(f"Window at 85 C: sharp {window_hot:.3f} eV,"
      f" integrated {smooth_hot:.3f} eV")
print(f"Mean pumpable traps at 85 C (1 at 300 K): {mean_hot:.3f}")
print(f"Empty fraction at 85 C: {hot_empty:.4f}")
print(f"Empty fraction, channel 10 percent shorter: {short_empty:.4f}")
print(f"Silicon surface sites under gate: {sites:.3e}")
print(f"Relative change from finite sites: {site_change:.1e}")
print(f"Channel electron density, rough: {channel_electrons_cm3:.1e} cm^-3")
print(f"Capture time: {capture_s * 1e9:.2f} ns")
print(f"Half period: {half_period_s * 1e9:.0f} ns")
print(f"Leakage equal to one trap: {equal_leakage:.2e} A/cm^2")
print("done: every assertion held")
```

Output:

```
Trap density: 1.0e+10 cm^-2
Gate side: 100 nm
Gate area: 0.010 um^2 = 1.0e-10 cm^2
Mean traps per gate: 1.000
Empty fraction, formula: 0.3679 = 36.8 percent
Gates and traps simulated: 160000, 4000000
Fraction with 0 traps: formula 0.3679, counted 0.3681
Fraction with 1 traps: formula 0.3679, counted 0.3678
Fraction with 2 traps: formula 0.1839, counted 0.1851
Fraction with 3 or more, formula: 0.0803
Empty fraction, N = 10 traps thrown: 0.34868
Empty fraction, N = 100 traps thrown: 0.36603
Empty fraction, N = 10000 traps thrown: 0.36786
Mean traps in occupied gates: formula 1.582, counted 1.579
Density from counted empty gates: 9.995e+09 cm^-2
Empty gates expected in 100: 36.8
Standard deviation: formula 4.82, counted 4.79
Empty fraction, regular grid: 0.0000
Empty fraction, densities 0.5D and 1.5D: formula 0.4148, counted 0.4149
Pump frequency: 1.0 MHz
Current of one trap: 0.160 pA
Silicon gap, rough: 1.12 eV
Intrinsic density at 300 K, rough: 1.0e+10 cm^-3
Capture cross-section, rough: 1.0e-15 cm^2
Thermal speed at 300 K, rough: 1.0e+07 cm/s
Pulse edge time: 100 ns
Threshold minus flat band: 1.0 V
Pulse amplitude: 2.0 V
Emission time: 50 ns
kT at 300 K: 0.02585 eV
Window at 300 K: sharp 0.631 eV, integrated 0.601 eV
Mean pumpable traps if D covers whole gap: 0.563
Empty fraction if D covers whole gap: formula 0.5692, counted 0.5701
Window at 85 C: sharp 0.514 eV, integrated 0.479 eV
Mean pumpable traps at 85 C (1 at 300 K): 0.815
Empty fraction at 85 C: 0.4426
Empty fraction, channel 10 percent shorter: 0.4066
Silicon surface sites under gate: 6.781e+04
Relative change from finite sites: 7.4e-06
Channel electron density, rough: 1.0e+18 cm^-3
Capture time: 0.10 ns
Half period: 500 ns
Leakage equal to one trap: 1.60e-03 A/cm^2
done: every assertion held
```
